# Why higher permittivity need not mean lower direct tunnelling

**Question**

I am comparing gate dielectrics for a strongly scaled radio-frequency transistor with a GaN-like channel. All candidates are to have the same equivalent oxide thickness, 1 nm. A film with higher permittivity can then be physically thicker, and tunnelling falls exponentially with thickness. Can I therefore rank the films for direct tunnelling by permittivity alone? If not, how small must the band offset or the tunnelling mass be before it cancels the benefit of the extra thickness?

**Answer**

You cannot rank them by permittivity alone. The extra thickness is real, but the tunnelling exponent is proportional to thickness times decay rate, and the decay rate depends on the barrier and the mass.

**What is held fixed**

Let $k$ be the static relative permittivity of a film and $t$ its thickness. Equal equivalent oxide thickness $T_{\rm eq}$ means equal capacitance per area, with 3.9 as the reference permittivity:

$$\frac{\epsilon_0 k}{t}=\frac{3.9\,\epsilon_0}{T_{\rm eq}}\quad\Rightarrow\quad t=\frac{k}{3.9}\,T_{\rm eq}.$$

I also compare at equal channel charge and assume no net fixed or polarisation charge at the channel interface, so the displacement $D$ is equal too. On polar GaN this is a real restriction, because such charge can differ between films and change the voltage drop. With no charge inside the film, its field is $F=D/(\epsilon_0k)$, and the voltage across it is

$$V=Ft=\frac{D}{\epsilon_0 k}\,\frac{k\,T_{\rm eq}}{3.9}=\frac{D\,T_{\rm eq}}{3.9\,\epsilon_0}.$$

The permittivity cancels, so every film has the same voltage drop. Equal drop means equal gate voltage only if the flat-band voltages also agree.

**The exponent**

Let $\Phi$ be the barrier height at the emitter side, measured from the electron's energy. Let $m$ be the tunnelling mass in units of the free-electron mass $m_0$, and $q>0$ the elementary charge. For an electron moving straight at an ideal, trap-free film, the barrier at depth $x$ is

$$U(x)=\Phi-qV\,\frac{x}{t}.$$

Where $U>0$, the wave function decays at the rate $\kappa=\sqrt{2m m_0U}/\hbar$. In the leading WKB approximation the transmission is a prefactor times $e^{-S}$, with $S=2\int\kappa\,dx$; the 2 appears because probability is amplitude squared. This needs $S\gg1$ and a smoothly varying barrier.

To integrate, take $U$ as the variable, so that $dx=-t\,dU/(qV)$. The forbidden region ends at the far face if $qV<\Phi$, where $U=\Phi-qV$. Otherwise it ends inside the film, where $U=0$. Both cases are covered by

$$\int\!\sqrt{U}\,dx=\frac{t}{qV}\int_{\max(\Phi-qV,\,0)}^{\Phi}\!\sqrt U\,dU=t\,g,$$

$$g(\Phi,V)=\frac{2}{3qV}\left[\Phi^{3/2}-\max(\Phi-qV,0)^{3/2}\right].$$

Inserting $t=kT_{\rm eq}/3.9$ gives

$$S=\frac{2\sqrt{2m_0}}{\hbar}\,\frac{T_{\rm eq}}{3.9}\;k\sqrt m\,g(\Phi,V).$$

Everything before $k$ is common to all films. The quantity that ranks the exponents is therefore $k\sqrt m\,g$. A film 2 with $k_2>k_1$ still has the smaller exponent if

$$k_2\sqrt{m_2}\,g_2<k_1\sqrt{m_1}\,g_1 .$$

If mass and barrier are equal, higher $k$ does give a larger exponent. The mistake is to assume that they stay equal when the material changes.

**Two limits**

For $qV<\Phi$, write $U=\bar\Phi+w$, where $\bar\Phi=\Phi-qV/2$ is the mean barrier and $w$ is spread evenly between $-qV/2$ and $qV/2$. Then $g$ is the average of

$$\sqrt{\bar\Phi+w}=\sqrt{\bar\Phi}\left(1+\frac{w}{2\bar\Phi}-\frac{w^2}{8\bar\Phi^2}+\dots\right).$$

The average of $w$ is zero and that of $w^2$ is $(qV)^2/12$, so

$$g\simeq\sqrt{\bar\Phi}\left[1-\frac{(qV)^2}{96\,\bar\Phi^2}\right].$$

For a small drop, $g\to\sqrt\Phi$. Squaring the inequality then gives the condition for the higher-$k$ film to lose:

$$\frac{m_2\Phi_2}{m_1\Phi_1}<\left(\frac{k_1}{k_2}\right)^2 .$$

Permittivity enters squared here because thickness is linear in $k$, while the decay rate goes as the square root of mass times barrier.

In the opposite limit $qV\ge\Phi$ for both films, $g=2\Phi^{3/2}/(3qV)$, and the ranking quantity becomes $k\sqrt m\,\Phi^{3/2}$. This is the Fowler–Nordheim regime. The offset counts for more because a low barrier also shortens the forbidden path.

**A worked case**

Take $T_{\rm eq}=1$ nm and $V=0.5$ V. The displacement is 1.73 µC/cm², or $1.08\times10^{13}$ electrons per cm². At first I set $\Phi$ equal to the conduction-band offset, which places the electron at the channel band edge. The inputs are rough typical values:

| Film | $k$ | $\Phi$ (eV) | $m$ |
|---|---|---|---|
| silica-like | 3.9 | 2.6 | 0.40 |
| CaF2 | 6.8 | 2.3 | 1.00 |
| high-$k$ | 20 | 1.1 | 0.15 |

The high-$k$ film is in the rough regime of hafnium oxide. For CaF2, the thickness is $6.8/3.9=1.74$ nm and

$$g=\frac{2}{3(0.5)}\left(2.3^{3/2}-1.8^{3/2}\right)=1.431\ {\rm eV}^{1/2}.$$

For the high-$k$ film, $t=20/3.9=5.13$ nm and

$$g=\frac{2}{3(0.5)}\left(1.1^{3/2}-0.6^{3/2}\right)=0.919\ {\rm eV}^{1/2}.$$

The ranking quantities, in eV$^{1/2}$, are

$$6.8\times1\times1.431=9.73,\qquad 20\times\sqrt{0.15}\times0.919=7.12 .$$

The common factor $2\sqrt{2m_0}\,T_{\rm eq}/(3.9\hbar)$ is 2.63 eV$^{-1/2}$, so $S=25.6$ for CaF2 and 18.7 for the high-$k$ film. The latter is almost three times as thick, but its mean decay rate is only a quarter as large. The exponential factor favours leakage through the high-$k$ film by $e^{6.87}\approx960$.

To see whether prefactors spoil this, I solved the Schrödinger equation numerically. The sloping barrier was cut into 3000 thin steps, with $\psi$ and $\psi'/m$ continuous at each. The electrodes had mass 0.2, and the electron arrived with 0.306 eV of kinetic energy, with $\Phi$ still measured from its energy. The transmissions are $2.9\times10^{-11}$ for CaF2 and $2.3\times10^{-8}$ for the high-$k$ film, a ratio of about 800. The prefactors are both between 3 and 4 and nearly cancel.

The silica-like film has $S=9.9$ and transmission $1.5\times10^{-4}$, so it leaks far more than either. Going from $k=3.9$ to 20 helps greatly, while going from 6.8 to 20 hurts. Leakage here is not a monotonic function of permittivity.

**How small is small enough?**

Setting the two exponents equal and using the mean barrier gives

$$\Phi_2=\frac{qV}{2}+\left(\frac{k_1}{k_2}\right)^2\frac{m_1}{m_2}\left(\Phi_1-\frac{qV}{2}\right).$$

With $(6.8/20)^2=0.1156$, the high-$k$ film at its mass of 0.15 would need

$$\Phi_2=0.25+0.1156\times\frac{1}{0.15}\times2.05=1.83\ {\rm eV}$$

to match CaF2. If its 1.1 eV offset is kept instead, the matching mass is $0.1156\times2.05/0.85=0.279$; a numerical root of the full expression gives 0.281.

One property can also do the damage alone, if it is extreme enough:

- **Mass alone.** With equal barriers $g$ cancels, and the condition is $m_2/m_1<0.1156$ at any common drop. For example, $k=20$, $\Phi=2.3$ eV and $m=0.08$ give a numerical transmission of $7.3\times10^{-10}$, about 25 times that of CaF2.
- **Offset alone.** With $m=1$ for both films, the numerical root is $\Phi_2=0.51$ eV. This is so close to $qV$ that the mean-barrier formula, which gives 0.49 eV, is no longer accurate. At $\Phi_2=0.35$ eV the transmission is $9.7\times10^{-7}$.

The high-$k$ film of the example passes neither threshold. Give it the CaF2 mass but leave its offset, and $S$ rises to 48.3. Give it the CaF2 offset but leave its mass, and $S$ becomes 29.1. Either change would make it better than CaF2. It loses because the two moderate weaknesses multiply.

**What the simple barrier leaves out**

*Confinement.* Channel electrons sit above the band edge. I estimate their lowest level with a triangular well of mass $m_c=0.2$ and permittivity 9, using half the surface field, $F_s=D/(2\times9\,\epsilon_0)$, as a rough allowance for screening:

$$E_1=2.338\left(\frac{\hbar^2q^2F_s^2}{2m_cm_0}\right)^{1/3}=0.306\ {\rm eV}.$$

The number 2.338 is the magnitude of the first zero of the Airy function. The formula treats the film as an impenetrable wall. Letting the electron enter the film would lower the level in this well by roughly 0.06 eV for CaF2 and 0.04 eV for the high-$k$ film. I neglect this and use one level for both. The half-field well is itself rough. A self-consistent one-subband calculation puts the hard-wall level at about 0.41 eV, or 0.36 eV with local exchange and correlation, and penetration into the film brings it back to 0.24–0.33 eV. Across these choices the fully corrected advantage of CaF2 found below ranges from about 90 to about 220. Both barriers fall by $E_1$. The CaF2 exponent drops from 25.6 to 23.6, but the high-$k$ exponent drops from 18.7 to 14.9, because the same shift is a larger part of a low barrier.

*Band structure of the film.* In a two-band description $U$ is replaced by $U(1-U/E_g)$ in $\kappa^2$, with $m$ read as the band-edge mass. If $m$ was instead fitted to currents with a parabolic model, this correction partly counts the effect twice. With rough gaps $E_g$ of 12 and 5.8 eV, this correction alone gives 23.3 for CaF2 and 17.3 for the high-$k$ film.

*Image forces.* Summing the images of the electron in two ideal metal planes adds

$$U_{\rm im}=\frac{q^2}{16\pi\epsilon_0\epsilon_\infty}\left[\sum_{n\ne0}\frac{1}{|n|t}-\sum_n\frac{1}{|x-nt|}\right],$$

where $n$ runs over the integers, the two sums are taken together with symmetric limits, and $\epsilon_\infty$ is the optical permittivity, about 2.05 for CaF2 and 4 for the high-$k$ film. Parts of the barrier pulled below the electron's energy contribute nothing to $S$. This correction alone gives 19.5 and 16.5. To first order, a small mean lowering $\delta U$ reduces $S$ by an amount proportional to $t\sqrt m\,\delta U/\sqrt{\bar\Phi}$. Since $\delta U$ scales roughly as $1/(\epsilon_\infty t)$, the thickness largely cancels, apart from a slow growth, and $\sqrt{m/\bar\Phi}/\epsilon_\infty$ remains. This is about three times as large for CaF2, which has the heavier mass and the smaller $\epsilon_\infty$. A semiconductor screens less completely than a metal, so this is an upper estimate.

With all three corrections the exponents are 16.3 and 11.8. The order survives, but the advantage of CaF2 shrinks from about 960 to $e^{4.5}\approx90$.

*Parallel motion.* Those figures are for electrons without motion along the interface. Electrons at the Fermi energy have an extra $E_F=0.129$ eV of such motion. If parallel momentum is conserved, their total energy rises by $E_F$, but parallel motion inside the film costs $E_Fm_c/m$. In the parabolic estimate the barrier rises by $0.129(0.2/0.15-1)=0.04$ eV for the high-$k$ film and falls by $0.129(1-0.2)=0.10$ eV for CaF2. Here the light mass helps. With the other corrections included, the exponents become 15.6 and 12.7, and the advantage of CaF2 is a factor of about 19.

**From exponent to current**

An electron in the triangular well has momentum $p=\sqrt{2m_cm_0E_1}$ at the interface. The force $qF_s$ reverses it in a time $2p/(qF_s)$, so the attempt rate is $f=qF_s/(2p)=6.5\times10^{13}$ s$^{-1}$. With the transmission prefactor set to one, and the exponents for zero parallel motion, a rough estimate of the current density, good to no better than a factor of a few, is $J\approx Dfe^{-S}$:

$$J_{\rm CaF_2}\approx9\ {\rm A/cm^2},\qquad J_{{\rm high-}k}\approx8\times10^{2}\ {\rm A/cm^2}.$$

A low offset also invites emission over the barrier. After the corrections, the high-$k$ barrier top lies about 0.48 eV above the Fermi energy. Richardson's law with the channel mass gives 0.02 A/cm² at 300 K and about 10 A/cm² at 425 K. If parallel momentum is conserved, the lighter film mass lowers both values by a quarter. Even at 425 K this is about 1% of the tunnelling estimate. For CaF2 it is negligible. These figures leave out electrons that are thermally excited part of the way and then tunnel through the upper part of the barrier. In the high-$k$ film at 425 K, their current can be far larger than the emission over the top and need not be small beside the tunnelling estimate above.

**Beside real devices**

The inputs for the silica-like and high-$k$ films are in the range usually assigned to silicon and hafnium oxides on GaN, but offsets and masses vary with deposition and with how they are extracted. The CaF2 offset is especially uncertain: I carried it over from its rough value on silicon, whose electron affinity is similar. In the uncorrected model, CaF2 loses its lead if its offset is below 1.35 eV or its mass below 0.53. With the three corrections included and no parallel motion, $S$ is still proportional to $\sqrt m$, so the mass threshold becomes $(11.8/16.3)^2\approx0.52$, almost unchanged. The offset threshold rises to about 1.7 eV, and to about 1.9 eV for electrons at the Fermi energy with the parallel motion described above. This leaves less margin for the uncertain CaF2 offset. For electrons at the Fermi energy the mass threshold also rises, to about 0.65. The CaF2 mass of 1.0 is a rough input too: at 0.7 the corrected advantage is only about 6 without parallel motion and 1.6 at the Fermi energy. The fields are 2.9 MV/cm in CaF2 and 1.0 MV/cm in the high-$k$ film, below rough breakdown fields of 5 and 4 MV/cm. The Fowler–Nordheim limit for both films would need at least 2.3 V, or 13 MV/cm in this CaF2 film, so it belongs to thicker films.

The assumption most at risk is the absence of traps. A suitable trap near mid-film splits tunnelling into two steps, each with roughly half the exponent. Leaving aside trap density and capture rates, that could raise the CaF2 current by up to about $e^{16.3/2}\approx3500$, more than its whole calculated advantage. The comparison therefore ranks the ideal electron-tunnelling channel and does not predict measured leakage. Interlayers and hole currents are also left out.

For screening candidates at fixed $T_{\rm eq}$ and fixed drop, compare $k\sqrt m\,g$ first. If the values differ by only some tens of per cent, the corrections above can reverse the order, so include them before ranking. This ranks ideal films only: traps can overturn even a clear lead.
